# Point groups and in-plane optical anisotropy of zinc-blende interfaces and wells: a program that tests the result

```python
# Result under test: an ideal zinc-blende (001) interface has point group C2v;
# a symmetric common-anion well has D2d and no linear in-plane anisotropy in
# its long-wavelength dipole response.
# Symbols: A,B cations; C,D anions; N well monolayers; a lattice constant;
# J spin-3/2 matrices; t interface mixing strength; F normal electric field;
# rho = (I110 - I1-10)/(I110 + I1-10), I = e1-hh1 transition strength.
# Atomic coordinates are in a/4; energies in eV and lengths in nm.
from collections import Counter
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm


def site_kind(x, y, z):
    if x % 2 == y % 2 == z % 2 == 0 and (x + y + z) % 4 == 0:
        return "cation"
    if x % 2 == y % 2 == z % 2 == 1 and (x + y + z - 3) % 4 == 0:
        return "anion"
    return None


def interface(kind, z):
    return ("A" if z <= 0 else "B") if kind == "cation" else "C"


def make_well(N, anion_top=None):
    # anion_top is the last D plane; None means a common anion C.
    def species(kind, z):
        if kind == "cation":
            return "B" if 2 <= z <= 2 * N else "A"
        return "D" if anion_top is not None and 3 <= z <= anion_top else "C"
    return species


def find_operations(species, N=0):
    atoms = []
    for z in range(-30, 2 * N + 32):
        for x, y in product(range(4), repeat=2):
            kind = site_kind(x, y, z)
            if kind:
                atoms.append((x, y, z, species(kind, z)))
    found = []
    for swap, sx, sy, sz in product((0, 1), (1, -1), (1, -1), (1, -1)):
        R = np.diag([sx, sy, sz])
        if swap:
            R = R[:, [1, 0, 2]]
        r = R.tolist()

        def works(tx, ty, tz):
            for x, y, z, name in atoms:
                u = r[0][0] * x + r[0][1] * y + tx
                v = r[1][0] * x + r[1][1] * y + ty
                w = sz * z + tz
                kind = site_kind(u, v, w)
                if kind is None or species(kind, w) != name:
                    return False
            return True

        if any(works(tx, ty, tz) for tx, ty, tz in
               product(range(4), range(4), range(-20, 2 * N + 24))):
            found.append(R)
    return found


def group_name(ops):
    signature = Counter((round(np.linalg.det(R)), int(np.trace(R))) for R in ops)
    if signature == {(1, 3): 1, (1, -1): 1, (-1, 1): 2}:
        return "C2v"
    if signature == {(1, 3): 1, (1, -1): 3, (-1, 1): 2, (-1, -1): 2}:
        return "D2d"
    return "other"


def allowed_inplane_components(ops):
    basis = [np.diag([1., 0, 0]), np.diag([0, 1., 0]), np.zeros((3, 3))]
    basis[2][0, 1] = basis[2][1, 0] = 1
    averaged = [sum(R @ b @ R.T for R in ops) / len(ops) for b in basis]
    return np.linalg.matrix_rank(np.array([b.ravel() for b in averaged]))


def bond_moment(species, z):
    x, y = next((x, y) for x, y in product(range(4), repeat=2)
                if site_kind(x, y, z) == "anion")
    total = 0
    for bx, by, bz in product((-1, 1), repeat=3):
        if site_kind(x + bx, y + by, z + bz) == "cation":
            total += bx * by * (1 if species("cation", z + bz) == "B" else -1)
    return total


interface_ops = find_operations(interface)
assert group_name(interface_ops) == "C2v"
for R in interface_ops:
    assert R[2, 2] == 1
    # The mirrors must be diagonal, not (100) or (010).
    if round(np.linalg.det(R)) == -1:
        assert R[0, 1] != 0
for N in (1, 2, 3, 4, 25):
    common = make_well(N)
    well_ops = find_operations(common, N)
    assert group_name(well_ops) == "D2d"
    assert bond_moment(common, 1) == -bond_moment(common, 2 * N + 1) != 0
field_ops = [R for R in well_ops if R[2, 2] == 1]
assert group_name(field_ops) == "C2v"
unlike_ops = find_operations(make_well(4, 9), 4)
like_ops = find_operations(make_well(4, 7), 4)
assert group_name(unlike_ops) == "C2v" and group_name(like_ops) == "D2d"
components_interface = allowed_inplane_components(interface_ops)
components_well = allowed_inplane_components(well_ops)
assert components_interface == 2 and components_well == 1

# Valence Bloch functions, indexed by J projection, orbital X/Y/Z, spin up/down.
bloch = np.zeros((4, 3, 2), complex)
bloch[0, :, 0] = -np.array([1, 1j, 0]) / np.sqrt(2)
bloch[1, :, 0] = np.array([0, 0, 2]) / np.sqrt(6)
bloch[1, :, 1] = -np.array([1, 1j, 0]) / np.sqrt(6)
bloch[2, :, 0] = np.array([1, -1j, 0]) / np.sqrt(6)
bloch[2, :, 1] = np.array([0, 0, 2]) / np.sqrt(6)
bloch[3, :, 1] = np.array([1, -1j, 0]) / np.sqrt(2)
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
states = bloch.reshape(4, 6)
J = [states.conj() @ (np.kron(-1j * levi[k], np.eye(2))
     + np.kron(np.eye(3), pauli[k] / 2)) @ states.T for k in range(3)]
assert np.allclose(J[2], np.diag([1.5, .5, -.5, -1.5]))
assert np.allclose(J[0] @ J[1] - J[1] @ J[0], 1j * J[2])
mix_matrix = (J[0] @ J[1] + J[1] @ J[0]) / 2
quarter_turn = expm(-1j * np.pi * J[2] / 2)
mirror_spin = expm(-1j * np.pi * (J[0] - J[1]) / np.sqrt(2))
assert np.allclose(quarter_turn @ mix_matrix @ quarter_turn.conj().T, -mix_matrix)
assert np.allclose(mirror_spin @ mix_matrix @ mirror_spin.conj().T, mix_matrix)
assert np.isclose(mix_matrix[0, 2], -1j * np.sqrt(3) / 2)

# Round inputs in the rough regime of GaAs between AlAs barriers.
a, width, wall = 0.56, 7.0, 5.0
gamma1, gamma2, electron_mass = 7.0, 2.0, 0.067
hh_mass, lh_mass = 1 / (gamma1 - 2 * gamma2), 1 / (gamma1 + 2 * gamma2)
electron_barrier, hole_barrier = 1.0, 0.5
t_mix, gap, index, permittivity = 0.5, 1.5, 3.6, 13.0
spin_orbit, field_MV_cm, breakdown_MV_cm, temperature = 0.34, 0.05, 0.4, 10.0
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
assert np.isclose(width / (a / 2), 25)


def scalar_hamiltonian(z, mass, barrier, slope=0., mass_factor=1.):
    h = z[1] - z[0]
    links = np.r_[z[0] - h / 2, (z[1:] + z[:-1]) / 2, z[-1] + h / 2]
    inverse = np.where(abs(links) < width / 2, 1 / mass, 1 / (mass * mass_factor))
    potential = barrier * (abs(z) > width / 2)
    potential = np.where(np.isclose(abs(z), width / 2), barrier / 2, potential)
    diagonal = kin * (inverse[1:] + inverse[:-1]) / h**2 + potential + slope * z
    off = -kin * inverse[1:-1] / h**2
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def grid(h):
    count = round((width / 2 + wall) / h)
    return h * np.arange(-count, count + 1)


def interface_profile(z, left, right):
    h = z[1] - z[0]
    return (left * np.isclose(z, -width / 2) + right * np.isclose(z, width / 2)) / h


def solve_well(left, right, field=0., h=0.1, mass_factor=1., strength=t_mix):
    z = grid(h)
    slope = field * 0.1  # MV/cm to V/nm
    He = scalar_hamiltonian(z, electron_mass, electron_barrier, slope, mass_factor)
    Hh = scalar_hamiltonian(z, hh_mass, hole_barrier, -slope, mass_factor)
    Hl = scalar_hamiltonian(z, lh_mass, hole_barrier, -slope, mass_factor)
    Fe = eigh(He, subset_by_index=[0, 0])[1][:, 0]
    H = np.kron(np.diag([1, 0, 0, 1]), Hh) + np.kron(np.diag([0, 1, 1, 0]), Hl)
    W = 2 * kin * strength / (a * np.sqrt(3)) * mix_matrix
    H = H + np.kron(W, np.diag(interface_profile(z, left, right)))
    energies, vectors = eigh(H, subset_by_index=[0, 1])
    assert abs(energies[1] - energies[0]) < 1e-9
    return z, Fe, vectors.reshape(4, len(z), 2)


def anisotropy(solution, q=0., reflected=False, axes=((1, 1, 0), (1, -1, 0))):
    z, Fe, envelopes = solution
    strengths = []
    for axis in axes:
        e = np.array(axis) / np.linalg.norm(axis)
        amplitude = []
        for sign in (1, -1):
            overlap = np.einsum("z,mzs->ms", Fe * np.exp(1j * sign * q * z), envelopes)
            amplitude.append(np.einsum("o,mob,ms->bs", e, bloch, overlap))
        partner = amplitude[1] if reflected else amplitude[0]
        strengths.append(np.sum(amplitude[0] * partner.conj()))
    value = (strengths[0] - strengths[1]) / sum(strengths)
    return value if reflected else value.real


single = solve_well(1, 0)
symmetric = solve_well(1, -1)
rho_left, rho_right = anisotropy(single), anisotropy(solve_well(0, -1))
rho_symmetric = anisotropy(symmetric)
rho_imbalance = anisotropy(solve_well(1, -0.9))
rho_field = anisotropy(solve_well(1, -1, field_MV_cm))
rho_reverse = anisotropy(solve_well(1, -1, -field_MV_cm))
lh_weight = np.sum(abs(symmetric[2][1:3])**2) / 2
assert abs(rho_left) > 1e-3 and abs(rho_left + rho_right) < 1e-8
assert abs(rho_symmetric) < 1e-9 and lh_weight > 1e-7
assert abs(rho_imbalance / rho_left - 0.1) < 0.01
assert abs(rho_field) > 1e-5 and abs(rho_field + rho_reverse) < 1e-8
assert abs(anisotropy(single, axes=((1, 0, 0), (0, 1, 0)))) < 1e-9
rho_fine = anisotropy(solve_well(1, 0, h=0.0625))
assert abs(rho_fine / rho_left - 1) < 0.02  # second-order grid error

# Scalar levels and perturbation sum, independent of the four-component solve.
z = grid(0.1)
Ee, Ve = eigh(scalar_hamiltonian(z, electron_mass, electron_barrier))
Eh, Vh = eigh(scalar_hamiltonian(z, hh_mass, hole_barrier))
El, Vl = eigh(scalar_hamiltonian(z, lh_mass, hole_barrier))
U = kin * t_mix / a
profile = interface_profile(z, 1, 0)
couplings = U * (Vl.T @ (profile * Vh[:, 0]))
lam = np.sum((Ve[:, 0] @ Vl) * couplings / (Eh[0] - El))
overlap_h = Ve[:, 0] @ Vh[:, 0]
rho_first = -2 / np.sqrt(3) * lam / overlap_h
rho_weak = anisotropy(solve_well(1, 0, strength=t_mix / 10))
assert abs(rho_first / rho_left - 1) < 0.05  # omitted higher powers of t
assert abs(rho_first / (10 * rho_weak) - 1) < 1e-3

# Closed rho formula tested on arbitrary, not small, overlaps.
for Ih, light in ((0.9, 0.3), (0.7, -0.6)):
    trial = np.zeros((4, 1, 1), complex)
    trial[0, 0, 0], trial[2, 0, 0] = Ih, 1j * light
    direct = anisotropy((np.array([0.]), np.array([1.]), trial))
    formula = -2 / np.sqrt(3) * Ih * light / (Ih**2 + light**2 / 3)
    assert np.isclose(direct, formula)

# Finite light wavevector in the quantum-well transition.
photon_energy = gap + Ee[0] + Eh[0]
wavelength = const.h * const.c / (photon_energy * const.e) * 1e9
q = 2 * np.pi * index / wavelength
rho_transmitted = anisotropy(symmetric, q)
rho_reflected = anisotropy(symmetric, q, True)
assert abs(rho_transmitted) < 1e-9 and abs(rho_reflected) > 1e-7


def scatter_two_sheets(g):
    # All multiple scattering between two polarizable sheets is included.
    positions = np.array([-width / 2, width / 2])
    propagation = np.exp(1j * q * abs(positions[:, None] - positions))
    incident = np.exp(1j * q * positions)
    local = np.linalg.solve(np.eye(2) - 1j * propagation * g, incident)
    reflected = np.sum(1j * g * incident * local)
    transmitted = 1 + np.sum(1j * g * incident.conj() * local)
    return reflected, transmitted


sheet_110 = np.array([0.30 + 0.10j, 0.20 + 0.04j])
r110, t110 = scatter_two_sheets(sheet_110)
r1m10, t1m10 = scatter_two_sheets(sheet_110[::-1])
assert abs(t110 - t1m10) < 1e-12 and abs(r110 - r1m10) > 1e-3

# Sizes of effects outside the reference model.
rho_mass = anisotropy(solve_well(1, 0, mass_factor=1.5))
split_off = 2 * np.sqrt(2) * gamma2 / (gamma1 + 2 * gamma2) * El[0] / spin_orbit
inplane_hh = 1 / (gamma1 + gamma2)
reduced = electron_mass * inplane_hh / (electron_mass + inplane_hh)
rydberg = const.value("Rydberg constant times hc in eV")
exciton_limit = 4 * rydberg * reduced / permittivity**2
thermal = const.k * temperature / const.e
tunnel_exponents = []
for mass, depth in ((electron_mass, electron_barrier - Ee[0]),
                    (hh_mass, hole_barrier - Eh[0]), (lh_mass, hole_barrier - El[0])):
    tunnel_exponents.append(4 / 3 * np.sqrt(mass * depth / kin)
                            * depth / (0.1 * field_MV_cm))


def show(label, value, unit="", digits=4):
    text = value if isinstance(value, str) else f"{value:.{digits}g}"
    print(f"{label}: {text} {unit}".rstrip())


show("Single interface group", group_name(interface_ops))
show("Single interface operations", len(interface_ops))
show("Common-anion well group, N=1,2,3,4,25", group_name(well_ops))
show("Common-anion well operations", len(well_ops))
show("Well in normal field, group", group_name(field_ops))
show("No-common-atom well, unlike bonds", group_name(unlike_ops))
show("No-common-atom well, like bonds", group_name(like_ops))
show("Free in-plane tensor components, C2v", components_interface)
show("Free in-plane tensor components, D2d", components_well)
show("Lower interface bond moment (B minus A)", bond_moment(common, 1), "(a/4)^2")
show("Upper interface bond moment (B minus A)", bond_moment(common, 51), "(a/4)^2")
show("Lattice constant", a, "nm")
show("Well width", width, "nm")
show("Well monolayers", width / (a / 2))
show("Luttinger gamma1", gamma1)
show("Luttinger gamma2", gamma2)
show("Electron mass", electron_mass, "m0")
show("Heavy-hole normal mass", hh_mass, "m0")
show("Light-hole normal mass", lh_mass, "m0")
show("Electron barrier", electron_barrier, "eV")
show("Hole barrier", hole_barrier, "eV")
show("Interface strength t", t_mix)
show("Interface coupling U", U, "eV nm")
show("e1 level", Ee[0], "eV")
show("hh1 level", Eh[0], "eV")
show("lh1 level", El[0], "eV")
show("lh2 level", El[1], "eV")
show("e1-hh1 overlap", overlap_h)
show("First-order lambda, left interface", lam)
show("First-order rho, left interface", 100 * rho_first, "%")
show("Full rho, left interface only", 100 * rho_left, "%")
show("Full rho, right interface only", 100 * rho_right, "%")
show("Left-only rho on finer grid", 100 * rho_fine, "%")
print(f"Symmetric well |rho| (numerical zero): {abs(100*rho_symmetric):.1e} %")
show("Light-hole weight in symmetric hh1", 100 * lh_weight, "%")
show("rho, right interface 10% weaker", 100 * rho_imbalance, "%")
show("Normal field", field_MV_cm, "MV/cm")
show("rho in normal field", 100 * rho_field, "%")
show("rho in reversed field", 100 * rho_reverse, "%")
show("Band gap input", gap, "eV")
show("Refractive index input", index)
show("Transition wavelength in vacuum", wavelength, "nm")
show("Light phase across well, qL", q * width, "rad")
print(f"Finite-q transmission |rho| (zero): {abs(100*rho_transmitted):.1e} %")
show("Finite-q reflection-amplitude |rho|", 100 * abs(rho_reflected), "%")
show("Left-only rho, barrier masses x1.5", 100 * rho_mass, "%")
show("Spin-orbit splitting input", spin_orbit, "eV")
show("Estimated split-off admixture amplitude", split_off)
show("Relative permittivity input", permittivity)
show("Two-dimensional exciton binding limit", 1000 * exciton_limit, "meV")
show("hh1-lh1 splitting", 1000 * (El[0] - Eh[0]), "meV")
show("Temperature of use", temperature, "K")
show("Thermal energy", 1000 * thermal, "meV")
show("Smallest field-tunnelling exponent", min(tunnel_exponents))
show("Rough breakdown field input", breakdown_MV_cm, "MV/cm")
show("Applied field / breakdown field", field_MV_cm / breakdown_MV_cm)
print("success")
```

Running it gives:

```
Single interface group: C2v
Single interface operations: 4
Common-anion well group, N=1,2,3,4,25: D2d
Common-anion well operations: 8
Well in normal field, group: C2v
No-common-atom well, unlike bonds: C2v
No-common-atom well, like bonds: D2d
Free in-plane tensor components, C2v: 2
Free in-plane tensor components, D2d: 1
Lower interface bond moment (B minus A): -4 (a/4)^2
Upper interface bond moment (B minus A): 4 (a/4)^2
Lattice constant: 0.56 nm
Well width: 7 nm
Well monolayers: 25
Luttinger gamma1: 7
Luttinger gamma2: 2
Electron mass: 0.067 m0
Heavy-hole normal mass: 0.3333 m0
Light-hole normal mass: 0.09091 m0
Electron barrier: 1 eV
Hole barrier: 0.5 eV
Interface strength t: 0.5
Interface coupling U: 0.03402 eV nm
e1 level: 0.07722 eV
hh1 level: 0.01782 eV
lh1 level: 0.05266 eV
lh2 level: 0.2049 eV
e1-hh1 overlap: 0.9972
First-order lambda, left interface: -0.01394
First-order rho, left interface: 1.615 %
Full rho, left interface only: 1.629 %
Full rho, right interface only: -1.629 %
Left-only rho on finer grid: 1.635 %
Symmetric well |rho| (numerical zero): 7.3e-13 %
Light-hole weight in symmetric hh1: 0.01189 %
rho, right interface 10% weaker: 0.1655 %
Normal field: 0.05 MV/cm
rho in normal field: -1.144 %
rho in reversed field: 1.144 %
Band gap input: 1.5 eV
Refractive index input: 3.6
Transition wavelength in vacuum: 777.3 nm
Light phase across well, qL: 0.2037 rad
Finite-q transmission |rho| (zero): 7.6e-13 %
Finite-q reflection-amplitude |rho|: 0.05364 %
Left-only rho, barrier masses x1.5: 2.382 %
Spin-orbit splitting input: 0.34 eV
Estimated split-off admixture amplitude: 0.07965
Relative permittivity input: 13
Two-dimensional exciton binding limit: 13.46 meV
hh1-lh1 splitting: 34.85 meV
Temperature of use: 10 K
Thermal energy: 0.8617 meV
Smallest field-tunnelling exponent: 123.2
Rough breakdown field input: 0.4 MV/cm
Applied field / breakdown field: 0.125
success
```
